# Valley Berry Flux from Link Variables: Mesh, Window and Dirac Limit

A computed valley Berry flux comes out below the value $\pi$ expected of a massive Dirac valley. Should the $k$ mesh be refined, the window enlarged, or the number accepted as a property of the band? The three choices cost different amounts, and a denser mesh cannot repair an error that the mesh did not make. For a purely Dirac valley in a rectangular window, the link-variable method turns out to have no mesh error at all.

## One plaquette by hand

Consider two bands, $H=\mathbf d(\mathbf k)\cdot\boldsymbol\sigma$, with the Fermi level in the gap, and near valley $\tau=\pm1$

$$\mathbf d=(\tau\hbar v\,q_x,\ \hbar v\,q_y,\ m),\qquad m=\Delta/2>0,\qquad E=|\mathbf d| .$$

Here $\mathbf q$ is measured from the valley point and $\Delta$ is the gap. Let $\theta,\varphi$ be the polar angles of $\mathbf n=\mathbf d/E$. A lower-band eigenvector is

$$u=\left(-e^{-i\varphi}\sin\tfrac\theta2,\ \cos\tfrac\theta2\right)^T .$$

Take $\tau=1$ and the square with corners $(\pm L,\pm L)$, traversed counterclockwise. All corners share the same $\theta$, and $\varphi$ grows by $\pi/2$ per side, so each overlap is

$$\langle u_1|u_2\rangle=\cos^2\tfrac\theta2+e^{-i\pi/2}\sin^2\tfrac\theta2=\cos^2\tfrac\theta2-i\sin^2\tfrac\theta2 .$$

Since $\cos\theta=m/E$, its phase is $-\alpha$ with $\tan\alpha=\tan^2(\theta/2)=(E-m)/(E+m)$. Minus the total phase of the four overlaps is

$$\Phi=4\arctan\frac{E-m}{E+m}.$$

With $m=0.40$ eV, $\hbar v=0.2598$ eV nm and $L=2$ nm$^{-1}$, $A=\hbar vL=0.5196$ eV and $E=\sqrt{m^2+2A^2}=\sqrt{0.16+0.54}=0.8367$ eV. Then $\Phi=4\arctan(0.4367/1.2367)=1.3577$ rad.

Now the continuum answer. Define $\mathbf A=i\langle u|\nabla u\rangle$ and $\Omega=\partial_xA_y-\partial_yA_x$; the flux is $\int\Omega\,d^2k$. A short link has $\langle u(\mathbf k)|u(\mathbf k+\boldsymbol\eta)\rangle\approx1-i\mathbf A\cdot\boldsymbol\eta$, which explains the minus sign in front of the phase. For the eigenvector above, the terms with $\nabla\theta$ cancel and

$$\mathbf A=\sin^2\tfrac\theta2\,\nabla\varphi=\tfrac12(1-\cos\theta)\nabla\varphi .\tag{1}$$

Its curl is $\frac12\sin\theta(\partial_x\theta\,\partial_y\varphi-\partial_y\theta\,\partial_x\varphi)$, half the oriented area swept by $\mathbf n$ on the unit sphere:

$$\Omega=\tfrac12\mathbf n\cdot(\partial_x\mathbf n\times\partial_y\mathbf n)=\frac{\mathbf d\cdot(\partial_x\mathbf d\times\partial_y\mathbf d)}{2E^3}=\frac{\tau m(\hbar v)^2}{2E^3}.$$

Derivatives of $1/E$ drop out of the second form because they add vectors parallel to $\mathbf d$.

To integrate over a rectangle, set $X=\hbar vq_x$, $Y=\hbar vq_y$ and differentiate $\arctan[XY/(mE)]$. Using $m^2E^2+X^2Y^2=(m^2+X^2)(m^2+Y^2)$ and $E^2-X^2=m^2+Y^2$,

$$\partial_X\arctan\frac{XY}{mE}=\frac{mY(E^2-X^2)}{E(m^2E^2+X^2Y^2)}=\frac{mY}{E(m^2+X^2)},$$

$$\partial_Y\frac{mY}{E(m^2+X^2)}=\frac{m(E^2-Y^2)}{E^3(m^2+X^2)}=\frac m{E^3}.$$

Thus $\frac\tau2\arctan[XY/(mE)]$, combined at the corners with alternating signs, gives the flux. For the square this is $2\tau\arctan[A^2/(mE)]$.

The one-plaquette result is the same number. With $r=(E-m)/(E+m)$,

$$\tan(2\arctan r)=\frac{2r}{1-r^2}=\frac{2(E^2-m^2)}{4mE}=\frac{A^2}{mE},$$

because $E^2-m^2=2A^2$. By contrast, the central curvature times the window area gives $0.2109\times16=3.375$ rad, too large by 2.02 rad. On a $32\times32$ mesh this midpoint sum is still off by $3.2\times10^{-4}$ rad, falling as the square of the spacing; the link error is at rounding level on every mesh tried.

## Why the single plaquette succeeds

Define the normalized link $U_{12}=\langle u_1|u_2\rangle/|\langle u_1|u_2\rangle|$ and, for a plaquette $p$ traversed counterclockwise,

$$\Phi_p=-\operatorname{Arg}\,(U_{12}U_{23}\cdots U_{n1}),\qquad -\pi<\Phi_p\le\pi .\tag{2}$$

If $u_j\to e^{i\chi_j}u_j$, the link entering site $j$ gains $e^{i\chi_j}$ and the link leaving it gains $e^{-i\chi_j}$. The product is unchanged, so the arbitrary phases returned by a diagonalization routine do no harm.

Next, find the path whose Berry phase a link represents. Choose the phase of $u_2$ so that $\langle u_1|u_2\rangle=\cos\alpha>0$, and write $u_2=\cos\alpha\,u_1+\sin\alpha\,u_\perp$ with $\langle u_1|u_\perp\rangle=0$. Along $w(s)=\cos s\,u_1+\sin s\,u_\perp$, from $s=0$ to $\alpha$,

$$\langle w|w'\rangle=-\cos s\sin s+\sin s\cos s=0 .$$

Hence $\int A\,ds=0$ on this path, and the link phase is zero too. A phase change at either end alters both sides equally, so $U_{12}=e^{-i\int A\,ds}$ along $w$ in any gauge.

For two levels, orthogonal states have opposite spin vectors, so

$$\langle w|\boldsymbol\sigma|w\rangle=\cos2s\,\mathbf p+\sin2s\,\mathbf r,$$

where $\mathbf p$ belongs to $u_1$ and $\mathbf r=\mathrm{Re}\langle u_1|\boldsymbol\sigma|u_\perp\rangle$. This vector has unit length for every $s$, so $\mathbf r$ is a unit vector perpendicular to $\mathbf p$. The path is a great-circle arc of length $2\alpha<\pi$. In the lower band the spin vector is $-\mathbf n$, so $\mathbf n$ follows the diametrically opposite arc, which is also part of a great circle. Hence $\Phi_p$ is half the oriented solid angle of the polygon with great-circle sides traced by $\mathbf n$, modulo $2\pi$.

In the Dirac model $\mathbf d$ is linear in $\mathbf q$. A straight side in $q$ space becomes a straight segment of $\mathbf d$, which lies in a plane through the origin and projects onto a great-circle arc. The link path and the true path coincide. Since $d_z=m>0$, the polygon lies within a hemisphere of solid angle $2\pi$; half of its area is below $\pi$, and the principal argument picks the right branch. This proves exactness for straight-sided plaquettes of this model. When $\mathbf d$ is not linear in $\mathbf q$, the two paths generally differ and a mesh error appears.

## What a curved boundary costs

A disc of radius $Q$ has the continuum flux

$$\Phi_{\rm disc}=2\pi\int_0^Q\frac{\tau m(\hbar v)^2}{2E^3}\,q\,dq=\tau\pi\left(1-\frac m{E_Q}\right),\quad E_Q^2=m^2+(\hbar vQ)^2 .$$

It reaches $\tau\pi$ only as $\hbar vQ/m\to\infty$. For $Q=1$ nm$^{-1}$ it is 0.507 rad: the missing flux lies outside the window, and refinement cannot recover it.

Links replace the circle by a polygon. To find the resulting error in general, sample a smooth boundary $\mathbf d(s)$ at step $h$. On the sphere, a short arc of length $\ell$ and geodesic curvature $\kappa$ looks like $y=\kappa x^2/2$, with its chord at $y=\kappa\ell^2/8$. The area between them is

$$\int_{-\ell/2}^{\ell/2}\left(\frac{\kappa\ell^2}8-\frac{\kappa x^2}2\right)dx=\frac{\kappa\ell^3}{12}.$$

If a counterclockwise boundary bends to the left, the chord cuts this area off. With $\ell=|\mathbf n'|h$ and $\kappa|\mathbf n'|^3=\mathbf n\cdot(\mathbf n'\times\mathbf n'')$, half the lost area summed over all links gives

$$\Phi_{\rm link}-\Phi\simeq-\frac{h^2}{24}\oint\frac{\mathbf d\cdot(\mathbf d'\times\mathbf d'')}{|\mathbf d|^3}\,ds .\tag{3}$$

Derivatives of $1/|\mathbf d|$ again drop out. A linear $\mathbf d$ on a straight edge has $\mathbf d''=0$, in accord with the exact result.

On the Dirac circle, parametrized by angle, the triple product is $\tau m(\hbar vQ)^2$. With $M$ links and $h=2\pi/M$, the error is

$$-\tau\frac{\pi^3m(\hbar vQ)^2}{3M^2E_Q^3}.$$

For $Q=1$ nm$^{-1}$ and $M=12$ this predicts $-0.01786$ rad; the links give $-0.01783$ rad, or 3.5% of the disc flux. At $M=96$ both are $-2.79\times10^{-4}$ rad.

## The method in general

For an isolated band:

1. Fix the valley window and cover it with counterclockwise plaquettes whose outer edges follow its boundary.
2. Diagonalize once at each mesh point and keep that eigenvector for all plaquettes sharing the point.
3. Form the normalized links, evaluate (2) for each plaquette, and add the $\Phi_p$.
4. Refine until the spacing resolves every peak of the curvature and the sum is stable, and vary the window separately.

Each interior link occurs twice, in opposite directions, so the sum equals the boundary phase modulo $2\pi$. The interior mesh decides the multiple of $2\pi$. The choice is safe if the state changes little along every mesh edge and the true flux, the integral of $\Omega$ over the plaquette, is well below $\pi$ in magnitude for every plaquette. A small computed $\Phi_p$ does not confirm the second condition, because (2) discards any multiple of $2\pi$. Overlaps $|\langle u_i|u_j\rangle|$ well below 1 are a warning that the mesh is too coarse, but overlaps close to 1 do not prove that it is fine enough: a narrow peak of curvature inside one plaquette can go unseen. The spacing must therefore be small compared with the width of such peaks. A vanishing overlap leaves a link undefined and calls for a finer or shifted mesh.

A mass that changes sign shows the danger. Replace $d_z$ by $m-\beta q^2$ with $\beta=0.5$ eV nm$^2$, in a square of half-side 4 nm$^{-1}$. Quadrature of the curvature gives 6.2598 rad, and so do $80\times80$ plaquettes. The boundary loop alone returns $-0.0234$ rad, lower by $2\pi$. A single plaquette returns $-0.0088$ rad: it has lost the same $2\pi$ and also has a small boundary error. Its four overlaps are all 0.998, so they give no warning; the curvature that was missed lies inside the plaquette. For constant $d_z>0$ the interior of a triangular mesh cannot cause such a slip: every image triangle stays in one hemisphere, where (1) is a single regular connection, so the sum equals (1) integrated along the great-circle polygon of the boundary points. The boundary must still be resolved. With $d_x+id_y\propto(q_x+iq_y)^3$, an equilateral triangle centred on the origin has the same state at its three corners and returns zero, whatever flux it encloses.

## A valley on a lattice

Consider a honeycomb lattice with hopping $t=1$ eV, lattice constant $a=0.30$ nm and on-site energies $\pm m$, again with $m=0.40$ eV. These are round model parameters; spin, further bands and interactions are left out. Then

$$d_x-id_y=-tf,\quad f=\sum_{j=1}^3e^{i\mathbf k\cdot\boldsymbol\delta_j},\quad d_z=m,$$

with $\boldsymbol\delta_1=b(0,1)$, $\boldsymbol\delta_{2,3}=b(\pm\sqrt3/2,-1/2)$ and $b=a/\sqrt3$. The Bloch phases contain the atomic positions. This choice must be kept throughout: multiplying one component of $u$ by $e^{i\mathbf k\cdot\boldsymbol\delta}$ adds $-\boldsymbol\delta|u_B|^2$ to $\mathbf A$, with $u_B$ that component, and can change the local curvature.

At $K=(4\pi/3a,0)$ the three phases are $1,e^{2\pi i/3},e^{-2\pi i/3}$, whose sum is zero. To first order,

$$f(K+\mathbf q)=i\sum_j(\mathbf q\cdot\boldsymbol\delta_j)e^{iK\cdot\boldsymbol\delta_j}=\tfrac{3b}2(-q_x+iq_y).$$

So $-tf=\hbar v(q_x-iq_y)$ with $\hbar v=\sqrt3at/2=0.2598$ eV nm, which is the valley $\tau=1$. Since $f(-\mathbf k)=f^*(\mathbf k)$, the valley at $K'=-K$ has $\tau=-1$ and the opposite flux.

Assign to $K$ the equilateral triangle with corners $0$ and $(2\pi/a)(1,\mp1/\sqrt3)$. It is centred on $K$ and covers half the Brillouin zone; inversion gives the triangle of $K'$. As $d_z>0$, (1) holds throughout, and the azimuth of $\mathbf d$ is $\pi-\arg f$. Therefore

$$\Phi_K=-\tfrac12\oint\left(1-\frac mE\right)d\arg f .$$

A rotation by $120^\circ$ about $K$ multiplies $f$ by a constant phase, so the three edges contribute equally. On the edge $k_x=2\pi/a$, set $\phi=3k_yb/2+\pi$, which runs from 0 to $2\pi$. Then

$$f=e^{ik_yb}-2e^{-ik_yb/2}=-e^{-i(\phi-\pi)/3}(2+e^{i\phi}),\quad |f|^2=5+4\cos\phi,$$

$$\frac{d\arg f}{d\phi}=-\frac13+\frac{1+2\cos\phi}{5+4\cos\phi}=-\frac{2(1-\cos\phi)}{3(5+4\cos\phi)} .$$

Multiply by three and use the symmetry about $\phi=\pi$. The term without $m/E$ gives $\pi$, because $f$ winds once around its single zero in the triangle. Hence

$$\Phi_K=\pi-\int_0^\pi\frac mE\,\frac{2(1-\cos\phi)}{5+4\cos\phi}\,d\phi,\quad E^2=m^2+t^2(5+4\cos\phi).$$

The result is $3.1416-0.9461=2.1955$ rad, or $\Phi_K/2\pi=0.349$ instead of the ideal $0.5$. The 30% deficit relative to $\pi$ belongs to this band and this valley division. For $m\ll t$, replacing $E$ by $t\sqrt{5+4\cos\phi}$ makes the deficit $2.498\,m/t$ rad. At $m/t=0.4$ this linear estimate gives 0.999 rad, about 6% above the full value.

## Mesh error and the return to Dirac

Divide each triangle edge into $N$ links. Differentiating $f$ on the edge gives

$$\mathrm{Im}(f'^*f'')=\tfrac4{27}(1-\cos\phi),\qquad \mathbf d\cdot(\mathbf d'\times\mathbf d'')=-\tfrac4{27}mt^2(1-\cos\phi).$$

The sign reverses because $d_x+id_y=-tf^*$. With three edges and $h=2\pi/N$, (3) becomes

$$\Phi_N-\Phi_K\simeq\frac{2\pi^2}{27N^2}\,mt^2\int_0^{2\pi}\frac{1-\cos\phi}{E^3}\,d\phi=\frac{0.6206\ \text{rad}}{N^2}.$$

The error is positive because the image of each edge bends inward, so its chords enclose extra area. One triangle gives 2.466 rad, 12% too high. At $N=20$ the error is $1.5\times10^{-3}$ rad, or 0.07%; at $N=80$ it is $9.69\times10^{-5}$ rad, against a predicted $9.70\times10^{-5}$. The values at $N=1$ and 2 do not yet follow the law.

Comparison with the Dirac formula needs the same window on both sides. Use a disc of radius $Q$ about $K$, with $A=\hbar vQ$ and $\varepsilon=bQ/4=aQ/(4\sqrt3)$. Expanding the exponentials in $f$ through third order, with $\vartheta$ the angle of $\mathbf q$,

$$f=-\tfrac{3bQ}2e^{-i\vartheta}\left(1-\varepsilon e^{3i\vartheta}-2\varepsilon^2\right).$$

The second-order term is trigonal warping; the third-order term slows the growth of $|f|$. To order $\varepsilon^2$,

$$E^2=E_Q^2-A^2(2\varepsilon\cos3\vartheta+3\varepsilon^2),$$

and the azimuth of $\mathbf d$ advances by $(1+3\varepsilon\cos3\vartheta+3\varepsilon^2\cos6\vartheta)\,d\vartheta$. Terms linear in $\varepsilon$ average to zero. In the average of $1/E$ times this advance, three pieces survive: $3\varepsilon^2A^2/(2E_Q^3)$ from the mean of $E^2$, an equal piece from the product of the two $\cos3\vartheta$ terms, and $3\varepsilon^2A^4/(4E_Q^5)$ from the second-order expansion of $1/E$. Since $\Phi=\pi-\frac m2\oint E^{-1}d(\text{azimuth})$,

$$\Phi_{\rm lattice}-\Phi_{\rm disc}\simeq-\pi m\varepsilon^2\left(\frac{3A^2}{E_Q^3}+\frac{3A^4}{4E_Q^5}\right).$$

For $m=0.40$ eV and $Q=1$ nm$^{-1}$, $\varepsilon=0.043$ and the formula gives $-4.72\times10^{-3}$ rad; the links give $-4.71\times10^{-3}$ rad, 0.9% of the Dirac flux. At fixed $A/m$, $\varepsilon$ is proportional to $m/t$, so the shift vanishes as $(m/t)^2$. With $A=2m$, halving $m$ from 0.10 to 0.05 eV reduces it from $-4.50\times10^{-3}$ to $-1.12\times10^{-3}$ rad, the expected factor of four.

The opening question can now be settled by size. In the lattice example, an $N=20$ mesh leaves an error of 0.0015 rad, while the band and the chosen valley triangle together account for a deficit of 0.95 rad. Further refinement would sharpen 2.1955 rad; it would not move it towards $\pi$. Nor would a somewhat larger window, which reaches across the edges into the triangles of $K'$, where the curvature has the opposite sign: the triangle scaled about $K$ by 1.1 holds 2.186 rad, and scaled by 1.3 it holds 2.104 rad. The numerical output lists the remaining meshes and windows.

## Values computed for the example and the checks

```
hopping t = 1.00 eV
lattice constant a = 0.30 nm
gap = 0.80 eV, half gap m = 0.40 eV
hbar v = 0.25981 eV nm
curvature at Dirac point = 0.210937 nm^2
Dirac flux, square half-side 2.0 /nm = 1.35772204 rad
n=1: |link error| 2e-15, midpoint error 2.017e+00 rad
n=4: |link error| 7e-16, midpoint error 1.941e-02 rad
n=8: |link error| 2e-16, midpoint error 5.113e-03 rad
n=16: |link error| 0e+00, midpoint error 1.282e-03 rad
n=32: |link error| 4e-16, midpoint error 3.207e-04 rad
Dirac flux, disc radius 1.0 /nm = 0.50696550 rad
disc, 12 links: error -1.7830e-02, law -1.7859e-02 rad
disc, 48 links: error -1.1161e-03, law -1.1162e-03 rad
disc, 96 links: error -2.7904e-04, law -2.7905e-04 rad
inverted mass: beta = 0.5 eV nm^2, half-side 4.0 /nm
  quadrature flux = 6.259803 rad
  80 x 80 plaquettes = 6.259807 rad
  one plaquette = -0.008837 rad
  boundary loop alone = -0.023378 rad
valley triangle area = 253.2542 nm^-2
lattice valley flux at K = 2.19546738 rad
  as flux/(2 pi) = 0.349419
  deficit from pi = 0.94612528 rad
mesh-error constant = 0.620608 rad
N=1: flux 2.4664817, error 2.710e-01 rad, N^2 error 0.27101
N=2: flux 2.2622176, error 6.675e-02 rad, N^2 error 0.26700
N=5: flux 2.2197081, error 2.424e-02 rad, N^2 error 0.60602
N=10: flux 2.2015614, error 6.094e-03 rad, N^2 error 0.60940
N=20: flux 2.1970124, error 1.545e-03 rad, N^2 error 0.61801
N=40: flux 2.1958549, error 3.875e-04 rad, N^2 error 0.61996
N=80: flux 2.1955643, error 9.694e-05 rad, N^2 error 0.62045
small-gap deficit slope = 2.498348 rad per m/t
  from links at m/t = 0.01: 2.498211 rad
lattice flux, disc radius 1.0 /nm = 0.502251 rad
  shift from Dirac -4.7145e-03, law -4.7232e-03 rad
discs with hbar v Q = 2 m:
  m=0.20 eV: shift -1.8109e-02, law -1.7984e-02 rad
  m=0.10 eV: shift -4.5039e-03, law -4.4959e-03 rad
  m=0.05 eV: shift -1.1247e-03, law -1.1240e-03 rad
```
